# Why the silicon screw axis blocks short-wavevector valley coupling along [001]: a program that tests the result

```python
"""
Result under test: in the diamond structure the [001] valley states at +k0 and
-k0 are not coupled by exp(i q z) with q = 2 k0 - 4 pi/a (size 0.3 * 2 pi/a),
although lattice translations allow it; q = 2 k0 (1.7 * 2 pi/a) does couple them.
Symbols: a cubic edge; wavevectors in units of 2 pi/a; G reciprocal vectors;
F(q) = <+k0| exp(i q z) |-k0>; V0 amplitude of V0 cos(q z); energies in eV.
The crystal is a local pseudopotential model with round, silicon-like parameters.
Atoms sit at +-(1,1,1)a/8 plus fcc translations (origin at a bond centre).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import simpson
from scipy.linalg import eigh
from scipy.optimize import minimize_scalar

a_nm = 0.543
K0 = 0.85
CUTOFF = 16.5
FORM = np.zeros(1000)
FORM[3], FORM[8], FORM[11] = -2.85, 0.55, 1.10
mean_ge, slope_eV = 0.04, 0.5
V0 = mean_ge * slope_eV
hbar2_2m = const.hbar**2 / (2 * const.m_e) / const.e * 1e18   # eV nm^2
unit = hbar2_2m * (2 * np.pi / a_nm)**2
SHORT, LONG, LONG2 = -2, 0, -4      # q = 2*K0 + this integer


def basis(kz):
    r = range(-6, 7)
    return np.array([(h, k, l) for h in r for k in r for l in r
                     if (h - k) % 2 == 0 and (h - l) % 2 == 0
                     and h*h + k*k + (l + kz)**2 < CUTOFF])


def hamiltonian(G, k, strain=None, odd=0.0):
    """strain: deformable-ion model; odd: potential difference of sublattices."""
    K = G + np.array(k, float)
    if strain is not None:
        K = K @ (np.eye(3) - strain)
    D = G[:, None] - G[None]
    size = (D**2).sum(-1)
    angle = np.pi * D.sum(-1) / 4
    H = FORM[size] * np.cos(angle) + 0j
    H += 1j * odd * np.isin(size, (3, 4, 11)) * np.sin(angle)
    return H + np.diag(unit * (K**2).sum(1))


def valley(sign, kx=0.0, ky=0.0, **options):
    G = basis(sign * K0)
    vec = np.linalg.eigh(hamiltonian(G, (kx, ky, sign * K0), **options))[1]
    return G, vec[:, 4]


def partners(Gp, Gm, m):
    row = {tuple(g): i for i, g in enumerate(Gm.tolist())}
    found = [(i, row[(h, k, l - m)]) for i, (h, k, l) in enumerate(Gp.tolist())
             if (h, k, l - m) in row]
    return np.array(found).T


def form_factor(m, **options):
    (Gp, cp), (Gm, cm) = valley(1, **options), valley(-1, **options)
    i, j = partners(Gp, Gm, m)
    return abs(np.vdot(cp[i], cm[j]))


# Band minimum, gap and transverse mass of the model
G_fixed = basis(K0)


def band(kx, kz):
    return np.linalg.eigvalsh(hamiltonian(G_fixed, (kx, 0, kz)))[4]


k_min = minimize_scalar(lambda k: band(0, k), bounds=(0.6, 0.98), method="bounded").x
assert 0.80 < k_min < 0.90
gap = band(0, k_min) - np.linalg.eigvalsh(hamiltonian(basis(0), (0, 0, 0)))[3]
m_t = unit * 0.02**2 / (band(0.02, K0) - band(0, K0))
assert gap > 0 and m_t > 0

# Screw eigenvalue from the computed eigenvectors


def screw_value(sign):
    G, c = valley(sign)
    row = {tuple(g): i for i, g in enumerate(G.tolist())}
    shift = np.array([0, 0.25, 0.25])
    total = 0
    for i, (h, k, l) in enumerate(G.tolist()):
        turned = np.array([-k, h, l + sign * K0])
        total += (np.conj(c[row[(-k, h, l)]]) * c[i]
                  * np.exp(-2j * np.pi * turned @ shift))
    return total


s_plus, s_minus = screw_value(1), screw_value(-1)
assert abs(abs(s_plus) - 1) < 1e-9
assert abs(s_plus**2 - np.exp(-1j * np.pi * K0)) < 1e-9
assert abs(s_minus - np.conj(s_plus)) < 1e-9

# Form factors for the translation-allowed wavevectors
F_short, F_long, F_long2 = [form_factor(m) for m in (SHORT, LONG, LONG2)]
assert F_short < 1e-9 and F_long > 0.01 and F_long2 > 1e-4

# Real-space integrals over two successive slabs, one atomic layer in each;
# for SHORT the size of each part depends on where the slabs are cut
(Gp, cp), (Gm, cm) = valley(1), valley(-1)
z = np.linspace(0, 0.5, 2001)


def layer_parts(m):
    product = np.zeros(len(z), complex)
    for lateral in set(map(tuple, Gp[:, :2].tolist())):
        waves = []
        for G, c, kz in ((Gp, cp, K0), (Gm, cm, -K0)):
            pick = (G[:, :2] == lateral).all(1)
            waves.append(c[pick] @ np.exp(2j*np.pi*(G[pick, 2] + kz)[:, None] * z))
        product += np.conj(waves[0]) * waves[1]
    f = np.exp(2j * np.pi * (2*K0 + m) * z) * product
    return 2 * simpson(f[:1001], x=z[:1001]), 2 * simpson(f[1000:], x=z[1000:])


short_1, short_2 = layer_parts(SHORT)
long_1, long_2 = layer_parts(LONG)
assert abs(short_1) > 1e-3 and abs(short_1 + short_2) < 1e-8
assert abs(long_1 - long_2) < 1e-8
assert abs(abs(long_1 + long_2) - F_long) < 1e-7

# Composition wave: spherical atomic potentials weighted by exp(i q z_atom)


def atomic_wave(m):
    D = Gp[:, None] - Gm[None]
    Q = D + np.array([0, 0, 2 * K0])
    v = np.exp(-(Q**2).sum(-1) / 2)
    return abs(np.conj(cp) @ (v * np.cos(np.pi * (D.sum(-1) - m) / 4)) @ cm)


atom_short, atom_long = atomic_wave(SHORT), atomic_wave(LONG)
assert atom_short < 1e-9 and atom_long > 1e-3

# Full diagonalization of crystal + V0 cos(q z); kz is counted in steps of 0.05


def modulated_splitting(q):
    K = np.array([(h, k, j) for h in range(-4, 5) for k in range(-4, 5)
                  for j in range(-89, 90, 2)
                  if (h - k) % 2 == 0 and h*h + k*k + (j/20)**2 < CUTOFF])
    dh, dk, dj = [K[:, i][:, None] - K[:, i][None] for i in range(3)]
    dl = dj // 20
    lattice = (dj % 20 == 0) & ((dl - dh) % 2 == 0)
    H = np.where(lattice, FORM[dh**2 + dk**2 + dl**2]
                 * np.cos(np.pi * (dh + dk + dl) / 4), 0.0)
    H[(dh == 0) & (dk == 0) & (abs(dj) == round(20 * q))] += V0 / 2
    H += np.diag(unit * (K[:, 0]**2 + K[:, 1]**2 + (K[:, 2] / 20)**2))
    # 20 folded wavevectors with 4 filled bands each lie below the valley pair
    pair = eigh(H, eigvals_only=True, subset_by_index=[80, 81])
    return pair[1] - pair[0]


split_short, split_long = modulated_splitting(0.3), modulated_splitting(1.7)
assert split_short < 1e-8
assert abs(split_long / (V0 * F_long) - 1) < 0.05   # higher orders in V0

# Strain and sublattice controls
shear = np.array([[0, 1, 0], [1, 0, 0], [0, 0, 0]], float)
F_biaxial = form_factor(SHORT, strain=np.diag([0.01, 0.01, -0.008]))
F_shear1 = form_factor(SHORT, strain=0.001 * shear)
F_shear2 = form_factor(SHORT, strain=0.002 * shear)
F_odd = form_factor(SHORT, odd=0.2)
assert F_biaxial < 1e-9 and F_shear1 > 1e-6 and F_odd > 1e-4
assert abs(F_shear2 / F_shear1 - 2) < 0.06          # next order in strain

# Lateral wavevector: leading term kx*ky
F_axis = form_factor(SHORT, kx=0.02)
F_diag1 = form_factor(SHORT, kx=0.01, ky=0.01)
F_diag2 = form_factor(SHORT, kx=0.02, ky=0.02)
assert F_axis < 1e-9 and F_diag1 > 1e-8
assert abs(F_diag2 / F_diag1 - 4) < 0.12            # next order in k

# Spin-orbit coupling of p-like cores, scaled to a rough valence splitting
PAULI = np.array([[[0, 1], [1, 0]], [[0, -1j], [1j, 0]], [[1, 0], [0, -1]]])
so_target = 0.04


def spin_hamiltonian(G, k, strength):
    K = G + np.array(k, float)
    cross = np.cross(K[:, None], K[None])
    weight = np.cos(np.pi * (G[:, None] - G[None]).sum(-1) / 4)
    H = np.kron(hamiltonian(G, k), np.eye(2))
    for i in range(3):
        H = H - 1j * strength * np.kron(weight * cross[..., i], PAULI[i])
    return H


def valence_split(strength):
    e = np.linalg.eigvalsh(spin_hamiltonian(basis(0), (0, 0, 0), strength))
    assert e[7] - e[4] < 1e-7       # fourfold level on top
    return e[7] - e[2]


trial = 1e-4
strength = trial * so_target / valence_split(trial)
assert abs(valence_split(strength) / so_target - 1) < 0.05


def spin_form_factor(kx):
    parts = []
    for sign in (1, -1):
        G = basis(sign * K0)
        vec = np.linalg.eigh(spin_hamiltonian(G, (kx, 0, sign * K0), strength))[1]
        parts.append((G, vec[:, 8:10].reshape(len(G), 2, 2)))
    (G1, c1), (G2, c2) = parts
    i, j = partners(G1, G2, SHORT)
    return np.linalg.norm(np.einsum("gsa,gsb->ab", c1[i].conj(), c2[j]), 2)


F_so0, F_so1, F_so2 = [spin_form_factor(k) for k in (0, 0.01, 0.02)]
assert F_so0 < 1e-9 and F_so1 > 1e-8
assert abs(F_so2 / F_so1 - 2) < 0.06                # next order in k

# Random alloy: rms intervalley element for an assumed unit Bloch weight,
# formula against explicit occupations


def alloy_rms(L, W):
    return slope_eV * np.sqrt(mean_ge * (1 - mean_ge) * a_nm**3 / 8
                              / (2 * np.pi * L**2) * 3 / (2 * W))


L_test, W_test = 2.0, 4.0
fcc = np.array([[0, 0, 0], [0, .5, .5], [.5, 0, .5], [.5, .5, 0]])
cell = np.vstack([fcc, fcc + 0.25])
corners = np.array([(i, j, k) for i in range(-12, 12) for j in range(-12, 12)
                    for k in range(0, 8)])
sites = a_nm * (corners[:, None] + cell[None]).reshape(-1, 3)
sites = sites[sites[:, 2] < W_test]
density = (np.exp(-(sites[:, 0]**2 + sites[:, 1]**2) / L_test**2)
           / (np.pi * L_test**2) * 2 / W_test * np.sin(np.pi*sites[:, 2]/W_test)**2)
amplitude = (slope_eV * a_nm**3 / 8 * density
             * np.exp(-2j * np.pi * 2 * K0 * sites[:, 2] / a_nm))
rng = np.random.default_rng(1)
samples = [((rng.random(len(sites)) < mean_ge) - mean_ge) @ amplitude
           for _ in range(500)]
rms_sampled = np.sqrt(np.mean(np.abs(samples)**2))
rms_formula = alloy_rms(L_test, W_test)
assert abs(rms_sampled / rms_formula - 1) < 0.15    # sampling error of 500 draws

# Sizes of neglected effects for the example
L_dot, W_dot, shear_dot, T = 20.0, 10.0, 1e-4, 1.0
kappa = a_nm / (2 * np.pi * L_dot)
k_thermal = np.sqrt(m_t * const.k * T / const.e / hbar2_2m)
res_shear = V0 * F_shear1 / 0.001 * shear_dot
res_lateral = V0 * F_diag1 / 0.01**2 * kappa**2
res_spin = V0 * F_so1 / 0.01 * kappa
res_alloy = 2 * alloy_rms(L_dot, W_dot)

print(f"cubic edge a = {a_nm:.3f} nm; 2pi/a = {2*np.pi/a_nm:.3f} 1/nm")
print(f"form factors V3, V8, V11 = {FORM[3]:.2f}, {FORM[8]:.2f}, {FORM[11]:.2f} eV")
print(f"plane waves per valley = {len(Gp)}")
print(f"model band minimum = {k_min:.4f} (2pi/a); used k0 = {K0:.2f} (2pi/a)")
print(f"model indirect gap = {gap:.3f} eV; transverse mass = {m_t:.3f} m_e")
print(f"screw eigenvalue at +k0 = {s_plus.real:.5f} {s_plus.imag:+.5f} i")
print(f"screw eigenvalue at -k0 = {s_minus.real:.5f} {s_minus.imag:+.5f} i")
eta = (s_plus * np.exp(1j * np.pi * K0 / 2)).real
print(f"sign s(k0)*exp(i k0 a/4) = {eta:+.5f}")
print(f"|F| at q = -0.3 (2pi/a): {F_short:.1e}")
print(f"|F| at q = +1.7 (2pi/a): {F_long:.4f}")
print(f"|F| at q = -2.3 (2pi/a): {F_long2:.4f}")
print(f"q=-0.3: size of one slab's part (varies with the cuts) = {abs(short_1):.4f}")
print(f"q=-0.3: second slab / first slab = {(short_2/short_1).real:+.6f}")
print(f"q=+1.7: size of one slab's part = {abs(long_1):.4f}")
print(f"q=+1.7: second slab / first slab = {(long_2/long_1).real:+.6f}")
print(f"composition wave, q=-0.3: {atom_short:.1e}; q=1.7: {atom_long:.4f} (arb.)")
print(f"mean Ge fraction = {mean_ge:.2f}; band-edge slope = {slope_eV:.2f} eV")
print(f"V0 = {V0*1e3:.1f} meV (also the splitting if |F| were 1)")
print(f"period for q=0.3: {a_nm/0.3:.3f} nm; for q=1.7: {a_nm/1.7:.3f} nm")
print(f"diagonalized splitting, q=0.3: {split_short*1e3:.1e} meV")
print(f"diagonalized splitting, q=1.7: {split_long*1e3:.4f} meV")
print(f"first-order V0*|F|, q=1.7: {V0*F_long*1e3:.4f} meV")
print("Below: |F| at q = -0.3 (2pi/a) with one condition changed")
print(f"biaxial strain 1% in plane, -0.8% along z: {F_biaxial:.1e}")
print(f"shear e_xy = 0.1%: {F_shear1:.3e}; 0.2%: {F_shear2:.3e}")
print(f"sublattice difference, odd form factors 0.2 eV (fixed k, not the shifted minimum): {F_odd:.4f}")
print(f"kx = 0.02, ky = 0 (2pi/a): {F_axis:.1e}")
print(f"kx = ky = 0.01: {F_diag1:.3e}; kx = ky = 0.02: {F_diag2:.3e}")
print(f"spin-orbit splitting of valence top (input) = {so_target*1e3:.0f} meV")
print(f"with spin-orbit, kx = 0: {F_so0:.1e}")
print(f"with spin-orbit, kx = 0.01: {F_so1:.3e}; 0.02: {F_so2:.3e}")
print(f"dot length = {L_dot:.0f} nm; well width = {W_dot:.0f} nm")
print(f"1/dot length = {1/L_dot:.4f} 1/nm = {kappa:.5f} (2pi/a)")
print(f"thermal lateral wavevector at {T:.0f} K = {k_thermal:.4f} 1/nm")
print(f"splitting from shear {shear_dot*100:.2f}% = {res_shear*1e6:.3f} ueV")
print(f"splitting scale from kx*ky = {res_lateral*1e6:.5f} ueV")
print(f"splitting scale from spin-orbit = {res_spin*1e6:.5f} ueV")
print(f"rms splitting scale from alloy disorder (unit Bloch weight assumed) = {res_alloy*1e6:.1f} ueV")
print(f"alloy test, sampled/formula rms = {rms_sampled/rms_formula:.3f}")
print("OK")
```

It prints:

```
cubic edge a = 0.543 nm; 2pi/a = 11.571 1/nm
form factors V3, V8, V11 = -2.85, 0.55, 1.10 eV
plane waves per valley = 68
model band minimum = 0.8536 (2pi/a); used k0 = 0.85 (2pi/a)
model indirect gap = 0.777 eV; transverse mass = 0.184 m_e
screw eigenvalue at +k0 = 0.23345 -0.97237 i
screw eigenvalue at -k0 = 0.23345 +0.97237 i
sign s(k0)*exp(i k0 a/4) = +1.00000
|F| at q = -0.3 (2pi/a): 1.4e-14
|F| at q = +1.7 (2pi/a): 0.1628
|F| at q = -2.3 (2pi/a): 0.0135
q=-0.3: size of one slab's part (varies with the cuts) = 0.0478
q=-0.3: second slab / first slab = -1.000000
q=+1.7: size of one slab's part = 0.0814
q=+1.7: second slab / first slab = +1.000000
composition wave, q=-0.3: 1.3e-14; q=1.7: 0.0847 (arb.)
mean Ge fraction = 0.04; band-edge slope = 0.50 eV
V0 = 20.0 meV (also the splitting if |F| were 1)
period for q=0.3: 1.810 nm; for q=1.7: 0.319 nm
diagonalized splitting, q=0.3: 1.4e-11 meV
diagonalized splitting, q=1.7: 3.2552 meV
first-order V0*|F|, q=1.7: 3.2552 meV
Below: |F| at q = -0.3 (2pi/a) with one condition changed
biaxial strain 1% in plane, -0.8% along z: 7.4e-15
shear e_xy = 0.1%: 5.650e-02; 0.2%: 1.124e-01
sublattice difference, odd form factors 0.2 eV (fixed k, not the shifted minimum): 0.6266
kx = 0.02, ky = 0 (2pi/a): 6.2e-15
kx = ky = 0.01: 1.537e-02; kx = ky = 0.02: 6.134e-02
spin-orbit splitting of valence top (input) = 40 meV
with spin-orbit, kx = 0: 6.5e-14
with spin-orbit, kx = 0.01: 5.005e-04; 0.02: 1.000e-03
dot length = 20 nm; well width = 10 nm
1/dot length = 0.0500 1/nm = 0.00432 (2pi/a)
thermal lateral wavevector at 1 K = 0.0204 1/nm
splitting from shear 0.01% = 113.001 ueV
splitting scale from kx*ky = 57.39033 ueV
splitting scale from spin-orbit = 4.32515 ueV
rms splitting scale from alloy disorder (unit Bloch weight assumed) = 214.2 ueV
alloy test, sampled/formula rms = 0.978
OK
```
